# Piezoelectric acoustic scattering and the mobility of nondegenerate electrons: a numerical check

```python
"""Unscreened piezoelectric acoustic scattering of nondegenerate electrons.

Result under test, for one branch with K2 = h^2/(eps*c), c = rho*v^2:
  zero-point squared coupling  |C_q|^2 = e^2 K2 hbar v / (2 eps V q)
  equipartition mobility
     mu = 16 sqrt(2 pi) hbar^2 eps / (3 e K2 m^1.5 sqrt(kB T))
h: effective piezoelectric constant, c: stiffness, v: sound speed,
eps: static permittivity, V: volume, q: phonon wavenumber, m: band mass.
For several branches K2 is summed and averaged over directions.
Example: very pure n-type GaAs, rough typical parameters. SI inside.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

e, hbar, kB, pi = sc.e, sc.hbar, sc.k, np.pi
m = 0.067 * sc.m_e
eps_r, eps_inf_r = 12.9, 10.9
eps = eps_r * sc.epsilon_0
e14 = 0.16                              # C/m^2
c11, c12, c44 = 119e9, 54e9, 60e9       # Pa
rho = 5320.0                            # kg/m^3
deformation = 8.0 * e                   # J
optical_energy = 0.036 * e              # J
density = 1e19                          # 1/m^3, electrons and impurities
T0 = 30.0                               # K


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def k_thermal(T):
    return np.sqrt(2 * m * kB * T) / hbar


def states(k):
    """Density of states per spin, volume and energy."""
    return m * k / (2 * pi**2 * hbar**2)


def mobility_formula(T, K2):
    return (16 * np.sqrt(2 * pi) * hbar**2 * eps
            / (3 * e * K2 * m**1.5 * np.sqrt(kB * T)))


# ---- zero-point coupling from Poisson's equation and an oscillator ----
# Wave along [110] polarized along [001]: h = e14, stiffness c44.
v_wave = np.sqrt(c44 / rho)
K2_wave = e14**2 / (eps * c44)
volume = 1e-18
q_list = np.array([0.05, 0.10, 0.20]) * 1e9


def coupling_numeric(q):
    n = 256
    z = np.arange(n) * 2 * pi / q / n
    d = z[1] - z[0]

    def slope(f):
        return (np.roll(f, -1) - np.roll(f, 1)) / (2 * d)
    profile = np.sqrt(2) * np.cos(q * z)
    bound_charge = -slope(e14 * slope(profile))
    eye = np.eye(n)
    lap = np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye
    phi = np.linalg.solve(lap + np.ones((n, n)) / n,
                          -bound_charge * d**2 / eps)
    component = np.mean(phi * np.exp(-1j * q * z))
    # ground state of the mode, mass rho*V, on a grid common to all q
    mass = rho * volume
    w_ref = v_wave * q_list[0]
    half = 8 * np.sqrt(hbar / (2 * mass * w_ref))
    X = np.linspace(-half, half, 801)
    step = X[1] - X[0]
    unit = hbar * w_ref
    kin = hbar**2 / (2 * mass * step**2) / unit
    pot = 0.5 * mass * (v_wave * q)**2 * X**2 / unit
    _, vec = eigh_tridiagonal(2 * kin + pot, -kin * np.ones(800),
                              select='i', select_range=(0, 0))
    x2 = np.sum(vec[:, 0]**2 * X**2)
    # cosine and sine standing waves contribute equally
    return 2 * e**2 * abs(component)**2 * x2


C2_num = np.array([coupling_numeric(q) for q in q_list])
C2_formula = e**2 * K2_wave * hbar * v_wave / (2 * eps * volume * q_list)
assert np.allclose(C2_num / C2_formula, 1, atol=3e-3)  # grid error
coupling_slope = np.polyfit(np.log(q_list), np.log(C2_num), 1)[0]
assert abs(coupling_slope + 1) < 3e-3

# ---- density of states by counting plane waves in a periodic box ----
box = 1e-6
i = np.arange(-43, 44)
r2 = i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2
count = np.sum((r2 >= 38**2) & (r2 < 42**2))
dE = (hbar * 2 * pi / box)**2 * (42**2 - 38**2) / (2 * m)
counted = count / (box**3 * dE)
assert abs(counted / states(40 * 2 * pi / box) - 1) < 0.01

# ---- directional average of K2 in a cubic crystal ----
ct, wt = gauss(-1, 1, 24)
ph = 2 * pi * (np.arange(48) + 0.5) / 48
CT, PH = [a.ravel() for a in np.meshgrid(ct, ph, indexing='ij')]
ST = np.sqrt(1 - CT**2)
n_dir = np.stack([ST * np.cos(PH), ST * np.sin(PH), CT], 1)
theta_dir = np.stack([CT * np.cos(PH), CT * np.sin(PH), -ST], 1)
phi_dir = np.stack([-np.sin(PH), np.cos(PH), 0 * PH], 1)
w_dir = np.repeat(wt, 48) / 96


def K2_directional(a11, a12, a44):
    nn = n_dir[:, :, None] * n_dir[:, None, :]
    gamma = (a12 + a44) * nn
    for j in range(3):
        gamma[:, j, j] = a44 + (a11 - a44) * n_dir[:, j]**2
    x, y, z = n_dir.T
    h = 2 * e14 * np.stack([y * z, z * x, x * y], 1)
    u = np.linalg.solve(gamma, h[:, :, None])[:, :, 0]
    return np.sum(h * u, 1) / eps


K2_n = K2_directional(c11, c12, c44)
K2 = np.sum(w_dir * K2_n)
cL = (3 * c11 + 2 * c12 + 4 * c44) / 5
cT = (c11 - c12 + 3 * c44) / 5
K2_L = 12 * e14**2 / (35 * eps * cL)
K2_T = 16 * e14**2 / (35 * eps * cT)
K2_iso = np.sum(w_dir * K2_directional(cL, cL - 2 * cT, cT))
assert abs(K2_iso / (K2_L + K2_T) - 1) < 1e-9
vL, vT = np.sqrt(cL / rho), np.sqrt(cT / rho)

# ---- energy-shell collision form with direction-dependent K2 ----
s_nodes, s_w = gauss(0, 1, 12)          # s = q/(2k)


def shell_matrix(weight):
    P = np.zeros((4, 4))
    for s, ws in zip(s_nodes, s_w):
        for a in 2 * pi * np.arange(12) / 12:
            perp = np.cos(a) * theta_dir + np.sin(a) * phi_dir
            mid = np.sqrt(1 - s**2) * perp
            D = trial(mid + s * n_dir) - trial(mid - s * n_dir)
            P += ws / 12 / s * (D * (w_dir * weight)) @ D.T
    return P


def trial(k):
    x, y, z = k.T
    return np.stack([z, z**3, z**5, z * x**2 * y**2])


P_aniso = shell_matrix(K2_n)
P_mean = shell_matrix(np.full_like(K2_n, K2))
assert abs(P_aniso[0, 0] / P_mean[0, 0] - 1) < 1e-6
drive = trial(n_dir) @ (w_dir * n_dir[:, 2])
harmonic_ratio = (drive @ np.linalg.solve(P_aniso, drive)
                  / (drive[0]**2 / P_aniso[0, 0]))

# ---- elastic relaxation rates and mobilities by quadrature ----
angle_s, angle_w = gauss(0, 1, 240)
kap, kap_w = gauss(0, 7, 160)


def relaxation_rate(k, strength):
    """strength(q) = V |matrix element|^2, all processes summed."""
    q = 2 * k[:, None] * angle_s
    integral = np.sum(4 * angle_s**3 * strength(q) * angle_w, 1)
    return 2 * pi / hbar * states(k) * integral


def mobility_elastic(T, strengths):
    k = k_thermal(T) * kap
    rate = sum(relaxation_rate(k, f) for f in strengths)
    w = kap_w * kap**4 * np.exp(-kap**2)
    return e / m * np.sum(w / rate) / np.sum(w)


def debye_q(T):
    return np.sqrt(e**2 * density / (eps * kB * T))


def piezo(T):
    return lambda q: e**2 * K2 * kB * T / (eps * q**2)


def piezo_screened(T):
    return lambda q: piezo(T)(q) * (q**2 / (q**2 + debye_q(T)**2))**2


def acoustic(T):
    return lambda q: deformation**2 * kB * T / cL + 0 * q


def impurity(T):
    return lambda q: density * (e**2 / eps / (q**2 + debye_q(T)**2))**2


k0 = k_thermal(T0)
for factor in (0.3, 1.0, 3.0):
    k = factor * k0
    closed = e**2 * K2 * kB * T0 * m / (2 * pi * eps * hbar**3 * k)
    numeric = relaxation_rate(np.array([k]), piezo(T0))[0]
    assert abs(numeric / closed - 1) < 1e-9
tau0 = 1 / relaxation_rate(np.array([k0]), piezo(T0))[0]
mu0 = mobility_formula(T0, K2)
assert abs(mobility_elastic(T0, [piezo(T0)]) / mu0 - 1) < 1e-6
tau_mean = mu0 * m / e
assert abs(tau_mean / tau0 - 8 / (3 * np.sqrt(pi))) < 1e-6

# ---- total rate without momentum weight: logarithmic in the cutoff ----


def total_over_momentum(qmin_over_2k):
    top = 1 - 2 * qmin_over_2k**2
    total = quad(lambda c: 1 / (1 - c), -1, top, limit=300)[0]
    momentum = quad(lambda c: (1 - c) / (1 - c), -1, top)[0]
    return total / momentum


for cut in (1e-2, 1e-3):
    assert abs(total_over_momentum(cut) / np.log(1 / cut) - 1) < 1e-3
cut0 = debye_q(T0) / (2 * k0)

# ---- Boltzmann equation with Bose occupation and energy transfer ----


def mobility_boltzmann(T, speed_scale=1.0, nfun=5):
    """Variational solution; trial functions k_z * k^j, j < nfun."""
    kT, kth = kB * T, k_thermal(T)
    P = np.zeros((nfun, nfun))
    powers = np.arange(nfun)[:, None, None]
    t, tw = gauss(0, 1, 80)
    for K2b, v in ((K2_L, vL * speed_scale), (K2_T, vT * speed_scale)):
        s = hbar * v * kth / kT
        for a, b in ((0, s / 2), (s / 2, 7)):
            x, xw = gauss(a, b, 120)
            lo, hi = np.maximum(0, s - 2 * x), s + 2 * x
            Q = lo[:, None] + (hi - lo)[:, None] * t
            k = x[:, None] + 0 * Q
            kf = np.sqrt(k**2 + s * Q)
            dot = (k**2 + kf**2 - Q**2) / 2
            pre = e**2 * K2b * v * m / (4 * pi * eps * hbar**2)
            w = (4 / np.sqrt(pi) * k * np.exp(-k**2) * pre
                 / np.expm1(s * Q) / 3
                 * xw[:, None] * (hi - lo)[:, None] * tw)
            u, uf = k**powers, kf**powers
            for i1 in range(nfun):
                for j1 in range(nfun):
                    change = (k**2 * u[i1] * u[j1]
                              + kf**2 * uf[i1] * uf[j1]
                              - dot * (u[i1] * uf[j1] + uf[i1] * u[j1]))
                    P[i1, j1] += np.sum(w * change)
    maxwell = 4 / np.sqrt(pi) * kap**2 * np.exp(-kap**2) * kap_w
    b = np.array([np.sum(maxwell * kap**(2 + j)) for j in range(nfun)])
    b *= hbar * kth / m / 3
    return e / kT * b @ np.linalg.solve(P, b)


K2_sum = K2_L + K2_T
slow = mobility_boltzmann(T0, 0.01) / mobility_formula(T0, K2_sum)
assert abs(slow - 1) < 1e-3
assert abs(mobility_boltzmann(10, nfun=4)
           / mobility_boltzmann(10, nfun=6) - 1) < 2e-3
exponent_full = np.log(mobility_boltzmann(400)
                       / mobility_boltzmann(100)) / np.log(4)
assert abs(exponent_full + 0.5) < 0.01

# ---- sizes of neglected effects ----
# Impurity rates use the Born approximation. It is marginal at 30 K, where
# k times the donor Bohr radius is about 0.7 at E=kT; phase shifts move
# the combined exponent to about -0.45.
screen_ratio = mobility_elastic(T0, [piezo_screened(T0)]) / mu0
mu_ac = mobility_elastic(T0, [acoustic(T0)])
mu_imp = mobility_elastic(T0, [impurity(T0)])


def mobility_combined(T):
    return mobility_elastic(T, [piezo(T), acoustic(T), impurity(T)])


mu_all = mobility_combined(T0)
exponent_all = (np.log(mobility_combined(33) / mobility_combined(27))
                / np.log(33 / 27))


def mobility_optical(T):
    """Scale from optical-phonon absorption by a slow electron."""
    q = np.sqrt(2 * m * optical_energy) / hbar
    strength = (e**2 * optical_energy / 2 / sc.epsilon_0
                * (1 / eps_inf_r - 1 / eps_r) / q**2
                / np.expm1(optical_energy / (kB * T)))
    return e / m / (2 * pi / hbar * strength * states(q))


Nc = 2 * (m * kB * T0 / (2 * pi * hbar**2))**1.5
donor = sc.value('Rydberg constant times hc in J') * 0.067 / eps_r**2
neutral = 2 * density / Nc * np.exp(donor / (kB * T0))

print("GaAs, rough input parameters")
print(f"mass = {m/sc.m_e:.3f} m_e; static permittivity = {eps_r} eps0")
print(f"high-frequency permittivity = {eps_inf_r} eps0")
print(f"e14 = {e14:.2f} C/m^2; mass density = {rho:.0f} kg/m^3")
print(f"c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"deformation potential = {deformation/e:.1f} eV")
print(f"optical phonon energy = {optical_energy/e*1e3:.0f} meV")
print(f"electron = impurity density = {density/1e6:.1e} cm^-3")
print("Zero-point coupling, [110] wave polarized along [001]")
print(f"sound speed = {v_wave:.0f} m/s; K2 = {K2_wave:.3e}")
for q, c2 in zip(q_list, C2_formula):
    val = c2 * volume / e**2 * 1e6 * 1e27
    print(f"q = {q/1e9:.2f} nm^-1: V|C_q|^2 = {val:.2f} meV^2 nm^3")
print(f"numerical exponent of |C_q|^2 in q = {coupling_slope:.4f}")
print("Directional average")
print(f"K2 from cubic elasticity = {K2:.3e}")
print(f"averaged stiffness cL, cT = {cL/1e9:.1f}, {cT/1e9:.1f} GPa")
print(f"K2 from isotropic elasticity = {K2_sum:.3e}")
print(f"  longitudinal part {K2_L:.3e}, transverse part {K2_T:.3e}")
print(f"isotropic sound speeds vL, vT = {vL:.0f}, {vT:.0f} m/s")
print(f"Piezoelectric scattering at T = {T0:.0f} K")
print(f"kT = {kB*T0/e*1e3:.3f} meV; k at E=kT = {k0/1e9:.4f} nm^-1")
print(f"tau at E=kT = {tau0*1e12:.2f} ps; mean tau = {tau_mean*1e12:.2f} ps")
for T in (10, 20, 30, 50, 100):
    print(f"T = {T} K: mobility = {mobility_formula(T, K2)*1e4:.3e} cm^2/Vs")
print("Full Boltzmann mobility / closed formula (isotropic elasticity)")
for T in (3, 10, 30, 100):
    r = mobility_boltzmann(T) / mobility_formula(T, K2_sum)
    print(f"T = {T} K: ratio = {r:.3f}")
print(f"full-solution exponent, 100 to 400 K = {exponent_full:.4f}")
print(f"Neglected effects at {T0:.0f} K")
print(f"phonon energy at q=2k, longitudinal = "
      f"{2*hbar*vL*k0/(kB*T0):.3f} kT")
print(f"mobility factor, higher angular harmonics = {harmonic_ratio:.3f}")
print(f"Debye wavenumber = {debye_q(T0)/1e9:.5f} nm^-1")
print(f"mobility factor, screening = {screen_ratio:.4f}")
print(f"total/momentum rate, cutoff at Debye wavenumber = "
      f"{total_over_momentum(cut0):.2f}")
print(f"electron density / Nc = {density/Nc:.2e}")
print(f"neutral/ionized donor ratio, ground state only = {neutral:.4f}")
print(f"deformation-potential mobility = {mu_ac*1e4:.3e} cm^2/Vs")
print(f"ionized-impurity mobility (Born) = {mu_imp*1e4:.3e} cm^2/Vs")
print(f"combined acoustic and Born impurity mobility = {mu_all*1e4:.3e} cm^2/Vs")
print(f"combined exponent (Born impurity rate), 27 to 33 K = {exponent_all:.3f}")
for T in (30, 77, 100):
    print(f"polar-optical mobility scale, {T} K = "
          f"{mobility_optical(T)*1e4:.2e} cm^2/Vs")
print(f"vT / low-field mobility (piezo only) = {vT/mu0/100:.3f} V/cm")
print("all tests passed")
```

Printed output:

```
GaAs, rough input parameters
mass = 0.067 m_e; static permittivity = 12.9 eps0
high-frequency permittivity = 10.9 eps0
e14 = 0.16 C/m^2; mass density = 5320 kg/m^3
c11, c12, c44 = 119, 54, 60 GPa
deformation potential = 8.0 eV
optical phonon energy = 36 meV
electron = impurity density = 1.0e+13 cm^-3
Zero-point coupling, [110] wave polarized along [001]
sound speed = 3358 m/s; K2 = 3.736e-03
q = 0.05 nm^-1: V|C_q|^2 = 115.83 meV^2 nm^3
q = 0.10 nm^-1: V|C_q|^2 = 57.91 meV^2 nm^3
q = 0.20 nm^-1: V|C_q|^2 = 28.96 meV^2 nm^3
numerical exponent of |C_q|^2 in q = -1.0001
Directional average
K2 from cubic elasticity = 2.278e-03
averaged stiffness cL, cT = 141.0, 49.0 GPa
K2 from isotropic elasticity = 2.636e-03
  longitudinal part 5.450e-04, transverse part 2.091e-03
isotropic sound speeds vL, vT = 5148, 3035 m/s
Piezoelectric scattering at T = 30 K
kT = 2.585 meV; k at E=kT = 0.0674 nm^-1
tau at E=kT = 38.39 ps; mean tau = 57.76 ps
T = 10 K: mobility = 2.626e+06 cm^2/Vs
T = 20 K: mobility = 1.857e+06 cm^2/Vs
T = 30 K: mobility = 1.516e+06 cm^2/Vs
T = 50 K: mobility = 1.174e+06 cm^2/Vs
T = 100 K: mobility = 8.304e+05 cm^2/Vs
Full Boltzmann mobility / closed formula (isotropic elasticity)
T = 3 K: ratio = 1.005
T = 10 K: ratio = 1.001
T = 30 K: ratio = 1.000
T = 100 K: ratio = 1.000
full-solution exponent, 100 to 400 K = -0.5001
Neglected effects at 30 K
phonon energy at q=2k, longitudinal = 0.177 kT
mobility factor, higher angular harmonics = 1.002
Debye wavenumber = 0.00233 nm^-1
mobility factor, screening = 1.0024
total/momentum rate, cutoff at Debye wavenumber = 4.06
electron density / Nc = 7.27e-04
neutral/ionized donor ratio, ground state only = 0.0121
deformation-potential mobility = 3.664e+06 cm^2/Vs
ionized-impurity mobility (Born) = 4.165e+06 cm^2/Vs
combined acoustic and Born impurity mobility = 7.264e+05 cm^2/Vs
combined exponent (Born impurity rate), 27 to 33 K = -0.377
polar-optical mobility scale, 30 K = 3.74e+09 cm^2/Vs
polar-optical mobility scale, 77 K = 7.58e+05 cm^2/Vs
polar-optical mobility scale, 100 K = 2.15e+05 cm^2/Vs
vT / low-field mobility (piezo only) = 0.200 V/cm
all tests passed
```
